**Current sweeps and the hysteresis threshold of a shunted Josephson junction**

The program integrates φ″ + αφ′ + sin φ = i, where φ is the phase difference, i the current divided by the critical current, and α = 1/√β with β the McCumber parameter. Time is in units of the inverse plasma frequency. It asserts that upward sweeps switch at the grid step containing i = 1, and that downward sweeps return in the step containing the current found separately from the saddle manifolds. The computed threshold is β ≈ 0.703, and time integration at i = 1 confirms rotation 10% above it and trapping 10% below it. For a 100 µA, 500 fF junction, the output shows no loop with 1 or 2 Ω shunts, and return currents of 73.4 and 26.9 µA with 4 and 12 Ω. Further assertions cover the voltage by a second method, the energy balance, and the weak-damping, strong-damping and fast-rotation laws. The last lines estimate thermal switching, an upper limit on the quantum crossover temperature, the margin to the gap voltage and the reactance of a 1 pH shunt inductance relative to the shunt resistance.

## Verification by program

```python
"""
Hysteresis of the resistively and capacitively shunted Josephson junction.

Result under test: phi'' + alpha*phi' + sin(phi) = i, alpha = 1/sqrt(beta), has
a hysteretic current-voltage curve only for beta above a finite threshold.
The upward sweep switches at i = 1; the downward sweep returns to zero voltage
at i_r(beta), where manifolds of neighbouring saddles join.

phi   : phase difference; primes are derivatives in time times plasma frequency
i     : bias current / critical current
beta  : McCumber parameter 2 e Ic R^2 C / hbar
v     : mean voltage / (Ic R) = alpha * mean(phi')
"""
from math import sin, cos, asin, acos, sqrt, pi, floor, log
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

TURN = 2.0 * pi


def rk4_step(phase, speed, current, damping, h):
    """One classical Runge-Kutta step of the junction equation."""
    half = 0.5 * h
    a1 = current - damping * speed - sin(phase)
    s2 = speed + half * a1
    a2 = current - damping * s2 - sin(phase + half * speed)
    s3 = speed + half * a2
    a3 = current - damping * s3 - sin(phase + half * s2)
    s4 = speed + h * a3
    a4 = current - damping * s4 - sin(phase + h * s3)
    return (phase + h * (speed + 2 * s2 + 2 * s3 + s4) / 6,
            speed + h * (a1 + 2 * a2 + 2 * a3 + a4) / 6)


def hold_current(phase, speed, current, damping, h=0.05,
                 settle=100.0, stall=120.0, turns=5):
    """Settle, then time whole turns; return v and the final state."""
    for _ in range(int(round(settle / h))):
        phase, speed = rk4_step(phase, speed, current, damping, h)
    target = TURN * (floor(phase / TURN) + 1)
    crossings, time, last = [], 0.0, 0.0
    while len(crossings) <= turns:
        if time - last > stall:
            return 0.0, phase, speed
        new_phase, new_speed = rk4_step(phase, speed, current, damping, h)
        if new_phase >= target:
            part = h * (target - phase) / (new_phase - phase)
            for _ in range(4):
                q, w = rk4_step(phase, speed, current, damping, part)
                part += (target - q) / w
            crossings.append(time + part)
            target += TURN
            last = time
        phase, speed = new_phase, new_speed
        time += h
    mean_speed = TURN * turns / (crossings[-1] - crossings[0])
    return damping * mean_speed, phase, speed


def sweep(currents, damping, phase, speed):
    voltages = []
    for current in currents:
        v, phase, speed = hold_current(phase, speed, current, damping)
        voltages.append(v)
    return np.array(voltages), phase, speed


def manifold_gap(current, damping):
    """Speed of the unstable minus the stable saddle manifold on one section."""
    kappa = sqrt(max(0.0, 1.0 - current**2))
    saddle = pi - asin(current)
    section = saddle + TURN - max(1.0, pi - 2 * asin(current))
    root = sqrt(damping**2 + 4 * kappa)

    def flow(t, y):
        return [y[1], current - damping * y[1] - sin(y[0])]

    def at_section(t, y):
        return y[0] - section

    def at_rest(t, y):
        return y[1]
    at_section.terminal = True
    at_rest.terminal = True

    def section_speed(start, slope, offset, direction):
        curve = current / (2 * (3 * slope + damping))
        y0 = [start + offset, slope * offset + curve * offset**2]
        sol = solve_ivp(flow, (0, 1000.0 * direction), y0, method="DOP853",
                        rtol=1e-9, atol=1e-11, events=[at_section, at_rest])
        return sol.y_events[0][0][1] if len(sol.t_events[0]) else 0.0

    unstable = section_speed(saddle, (-damping + root) / 2, 0.01, 1)
    stable = section_speed(saddle + TURN, (-damping - root) / 2, -0.01, -1)
    return unstable - stable


def return_current(beta):
    damping = 1 / sqrt(beta)
    if manifold_gap(1.0, damping) <= 0:
        return 1.0
    low = 0.3 * 4 * damping / pi
    return brentq(manifold_gap, low, 1.0, args=(damping,), xtol=1e-7)


def orbit_by_phase(current, damping):
    """Running orbit with phase as independent variable: period, loop integral."""
    def slope(p, y):
        return [(current - sin(p)) / y[0] - damping, 1 / y[0], y[0]]
    opts = dict(method="DOP853", rtol=1e-10, atol=1e-12)
    y = solve_ivp(slope, (0, 60 * TURN), [current / damping + 1, 0, 0], **opts).y
    y = solve_ivp(slope, (0, TURN), [y[0, -1], 0, 0], **opts).y
    return y[1, -1], y[2, -1]


# ---- device numbers (SI) and the same McCumber parameter in atomic units
Ic, C, T = 100e-6, 500e-15, 4.2
e, hbar, kB = const.e, const.hbar, const.k
shunts = [1.0, 2.0, 4.0, 12.0]


def mccumber(R):
    return 2 * e * Ic * R**2 * C / hbar


au_current = const.physical_constants["atomic unit of current"][0]
au_volt = const.physical_constants["atomic unit of electric potential"][0]
au_charge = const.physical_constants["atomic unit of charge"][0]
R_au = 12.0 * au_current / au_volt
C_au = C * au_volt / au_charge
assert abs(2 * (Ic / au_current) * R_au**2 * C_au / mccumber(12.0) - 1) < 1e-6
omega_p = sqrt(2 * e * Ic / (hbar * C))
E_J = hbar * Ic / (2 * e)

print(f"Critical current {Ic*1e6:.0f} uA, capacitance {C*1e15:.0f} fF, T {T:.1f} K")
print(f"Plasma angular frequency {omega_p*1e-12:.3f} rad/ps")
print(f"Josephson energy {E_J/e:.4f} eV")

# ---- accuracy of the integrator against an independent adaptive solver
test_i, test_a = 1.2, 1 / sqrt(mccumber(4.0))
reference = solve_ivp(lambda t, y: [y[1], test_i - test_a * y[1] - sin(y[0])],
                      (0, 20), [0.0, 0.0], method="DOP853", rtol=1e-12,
                      atol=1e-13, t_eval=np.arange(1, 21)).y[0]
errors = []
for h in (0.1, 0.05):
    p, s, worst = 0.0, 0.0, 0.0
    for k in range(20):
        for _ in range(int(round(1 / h))):
            p, s = rk4_step(p, s, test_i, test_a, h)
        worst = max(worst, abs(p - reference[k]))
    errors.append(worst)
assert errors[1] < 1e-4 and errors[0] / errors[1] > 8
print(f"Largest phase error, step 0.10: {errors[0]:.2e} rad")
print(f"Largest phase error, step 0.05: {errors[1]:.2e} rad")

# ---- voltage and energy balance by a second road
a12 = 1 / sqrt(mccumber(12.0))
period, loop = orbit_by_phase(0.5, a12)
v_time = hold_current(0.0, 0.5 / a12 + 1, 0.5, a12)[0]
assert abs(v_time - a12 * TURN / period) < 1e-5
assert abs(a12 * loop / (TURN * 0.5) - 1) < 1e-6
print(f"12 ohm, i=0.5: v by time {v_time:.6f}, by phase {a12*TURN/period:.6f}")

# ---- threshold of hysteresis, confirmed by time integration at i = 1
alpha_star = brentq(lambda a: manifold_gap(1.0, a), 1.0, 1.4, xtol=1e-7)
beta_star = 1 / alpha_star**2
for factor, runs in ((1.1, True), (0.9, False)):
    a = 1 / sqrt(factor * beta_star)
    v = hold_current(0.0, 3.0, 1.0, a, stall=1000.0)[0]
    assert (v > 0) == runs
print(f"Threshold McCumber parameter {beta_star:.4f} (alpha {alpha_star:.4f})")

# ---- upward steps must not throw a resting phase over the barrier
currents = np.round(0.02 + 0.04 * np.arange(33), 2)


def barrier_margin(old, new):
    def energy(p):
        return -new * p - cos(p)
    return energy(pi - asin(new)) - energy(asin(old))


below = [float(c) for c in currents if c < 1]
margin = min(barrier_margin(x, y) for x, y in zip([0.0] + below[:-1], below))
assert margin > 0
assert barrier_margin(0.0, 0.95) < 0
v_jump = hold_current(0.0, 0.0, 0.95, a12)[0]
assert v_jump > 0
print(f"Current step {currents[1]-currents[0]:.2f} Ic; "
      f"least energy margin {margin:.5f} E_J")
print(f"12 ohm, single jump 0 to 0.95 Ic: false switching to v = {v_jump:.4f}")

# ---- the sweeps
curves, returns = {}, {}
for R in shunts:
    beta = mccumber(R)
    a = 1 / sqrt(beta)
    up, p, s = sweep(currents.tolist(), a, 0.0, 0.0)
    down, p, s = sweep(currents[::-1].tolist(), a, p, s)
    down = down[::-1]
    curves[R] = (up, down)
    i_r = returns[R] = return_current(beta)
    first_up = int(np.argmax(up > 0))
    first_down = int(np.argmax(down > 0))
    assert np.all(up[first_up:] > 0) and np.all(down[first_down:] > 0)
    assert currents[first_up - 1] < 1 < currents[first_up]
    assert currents[first_down - 1] < i_r < currents[first_down]
    difference = float(np.max(np.abs(up - down)))
    if beta < beta_star:
        assert i_r == 1.0 and difference < 1e-5
    else:
        assert i_r < 1.0 and difference > 0.1
    print(f"R {R:4.1f} ohm: beta {beta:.4f}, Ic*R {Ic*R*1e3:.2f} mV")
    print(f"  up switches in {currents[first_up-1]:.2f}-{currents[first_up]:.2f} Ic,"
          f" down returns in {currents[first_down-1]:.2f}-{currents[first_down]:.2f} Ic")
    print(f"  return current by manifolds {i_r:.4f} Ic = {i_r*Ic*1e6:.2f} uA;"
          f" largest |v_up-v_down| {difference:.1e}")

print("Voltages in mV:  I/Ic | 1 ohm up, down | 12 ohm up, down")
for value in (0.26, 0.30, 0.50, 0.70, 0.98, 1.02, 1.30):
    k = int(np.argmin(np.abs(currents - value)))
    row = [curves[R][b][k] * Ic * R * 1e3 for R in (1.0, 12.0) for b in (0, 1)]
    print(f"  {currents[k]:.2f} | {row[0]:.4f}, {row[1]:.4f} |"
          f" {row[2]:.4f}, {row[3]:.4f}")

# ---- narrow loop between the threshold and beta = 1
beta_n = mccumber(2.5)
assert beta_star < beta_n < 1
a = 1 / sqrt(beta_n)
i_n = return_current(beta_n)
middle = (1 + i_n) / 2
v_rest = hold_current(asin(middle), 0.0, middle, a, stall=400.0)[0]
v_run = hold_current(0.0, 3.0, middle, a, stall=400.0)[0]
v_low = hold_current(0.0, 3.0, i_n - 0.01, a, stall=400.0)[0]
assert v_rest == 0 and v_run > 0 and v_low == 0
print(f"R 2.5 ohm: beta {beta_n:.4f}, return current {i_n:.5f} Ic")
print(f"  at {middle:.5f} Ic: v from rest {v_rest:.4f}, from running {v_run:.4f}")

# ---- limiting laws
i_100 = return_current(100.0)
law_100 = 4 / (pi * sqrt(100.0))
assert abs(i_100 / law_100 - 1) < 0.02
print(f"beta 100: return current {i_100:.5f} Ic, weak-damping law {law_100:.5f} Ic")
print(f"12 ohm: weak-damping law {4*a12/pi:.5f} Ic")
w = sqrt(1.5**2 - 1)
for beta in (0.05, 0.025):
    v = hold_current(0.0, 0.0, 1.5, 1 / sqrt(beta), h=0.02)[0]
    coefficient = (v - w) / beta**2
    assert abs(coefficient / (w**2 * (1.5 - w)) - 1) < 0.05
    print(f"beta {beta:.3f}, i=1.5: (v-w)/beta^2 = {coefficient:.4f},"
          f" law {w**2*(1.5-w):.4f}")
v = hold_current(0.0, 0.98 / a12, 0.98, a12, h=0.02)[0]
deficit = 1 / (2 * v * (1 + (mccumber(12.0) * v)**2))
assert abs((0.98 - v) / deficit - 1) < 0.05
print(f"12 ohm, i=0.98: i-v = {0.98-v:.6f}, fast-rotation law {deficit:.6f}")


# ---- size of the neglected effects
def barrier(i):
    return 2 * (sqrt(1 - i * i) - i * acos(i))


direct = quad(lambda p: sin(p) - 0.9, asin(0.9), pi - asin(0.9))[0]
assert abs(direct - barrier(0.9)) < 1e-10
dwell = 1e-3
needed = log(omega_p * dwell / TURN)
i_thermal = brentq(lambda i: barrier(i) * E_J / (kB * T) - needed, 0.0, 1 - 1e-9)
T_cross = hbar * omega_p / (TURN * kB)
assert T_cross < T
v_max = max(curves[12.0][0]) * Ic * 12.0
gap_voltage, L_shunt = 2.8e-3, 1e-12
assert v_max < gap_voltage
print(f"Thermal energy {kB*T/e:.3e} eV, ratio to E_J {kB*T/E_J:.5f}")
print(f"Thermal switching near {i_thermal:.4f} Ic for a dwell of {dwell*1e3:.0f} ms")
print(f"Quantum crossover temperature at most {T_cross:.3f} K")
print(f"Largest swept voltage {v_max*1e3:.3f} mV; rough gap {gap_voltage*1e3:.1f} mV")
print(f"Shunt reactance/R at 2eIcR/hbar for {L_shunt*1e12:.0f} pH:"
      f" {2*e*Ic*L_shunt/hbar:.3f}")
print("all assertions hold")
```

Output:

```
Critical current 100 uA, capacitance 500 fF, T 4.2 K
Plasma angular frequency 0.780 rad/ps
Josephson energy 0.2054 eV
Largest phase error, step 0.10: 1.54e-05 rad
Largest phase error, step 0.05: 1.04e-06 rad
12 ohm, i=0.5: v by time 0.491442, by phase 0.491442
Threshold McCumber parameter 0.7026 (alpha 1.1930)
Current step 0.04 Ic; least energy margin 0.00264 E_J
12 ohm, single jump 0 to 0.95 Ic: false switching to v = 0.9488
R  1.0 ohm: beta 0.1519, Ic*R 0.10 mV
  up switches in 0.98-1.02 Ic, down returns in 0.98-1.02 Ic
  return current by manifolds 1.0000 Ic = 100.00 uA; largest |v_up-v_down| 1.0e-11
R  2.0 ohm: beta 0.6077, Ic*R 0.20 mV
  up switches in 0.98-1.02 Ic, down returns in 0.98-1.02 Ic
  return current by manifolds 1.0000 Ic = 100.00 uA; largest |v_up-v_down| 1.7e-11
R  4.0 ohm: beta 2.4308, Ic*R 0.40 mV
  up switches in 0.98-1.02 Ic, down returns in 0.70-0.74 Ic
  return current by manifolds 0.7341 Ic = 73.41 uA; largest |v_up-v_down| 8.9e-01
R 12.0 ohm: beta 21.8775, Ic*R 1.20 mV
  up switches in 0.98-1.02 Ic, down returns in 0.26-0.30 Ic
  return current by manifolds 0.2691 Ic = 26.91 uA; largest |v_up-v_down| 9.8e-01
Voltages in mV:  I/Ic | 1 ohm up, down | 12 ohm up, down
  0.26 | 0.0000, 0.0000 | 0.0000, 0.0000
  0.30 | 0.0000, 0.0000 | 0.0000, 0.2965
  0.50 | 0.0000, 0.0000 | 0.0000, 0.5897
  0.70 | 0.0000, 0.0000 | 0.0000, 0.8363
  0.98 | 0.0000, 0.0000 | 0.0000, 1.1747
  1.02 | 0.0202, 0.0202 | 1.2228, 1.2228
  1.30 | 0.0839, 0.0839 | 1.5594, 1.5594
R 2.5 ohm: beta 0.9495, return current 0.97320 Ic
  at 0.98660 Ic: v from rest 0.0000, from running 0.3950
beta 100: return current 0.12701 Ic, weak-damping law 0.12732 Ic
12 ohm: weak-damping law 0.27221 Ic
beta 0.050, i=1.5: (v-w)/beta^2 = 0.4799, law 0.4775
beta 0.025, i=1.5: (v-w)/beta^2 = 0.4781, law 0.4775
12 ohm, i=0.98: i-v = 0.001110, fast-rotation law 0.001111
Thermal energy 3.619e-04 eV, ratio to E_J 0.00176
Thermal switching near 0.9330 Ic for a dwell of 1 ms
Quantum crossover temperature at most 0.948 K
Largest swept voltage 1.559 mV; rough gap 2.8 mV
Shunt reactance/R at 2eIcR/hbar for 1 pH: 0.304
all assertions hold
```
